# Repulsion hardness and the choice between threefold carbon and fourfold silicon: a program that tests the result

```python
"""Result under test: in an sp tight-binding model with pair repulsion
proportional to hopping**lam, increasing lam favours higher coordination.
Threefold and fourfold structures cross at lam = ln(4/3)/ln(b4/b3).
b: band energy gain per atom in units of the hopping scale V (equal s,p levels)
z: neighbours per atom;  h: hopping relative to that of the diamond bond
lam: repulsion exponent / hopping exponent;  n: hopping exponent
split: p level minus s level;  E3, E4: energy per atom of sheet and diamond
"""
import itertools
import numpy as np
from scipy import constants
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial.transform import Rotation
from pyscf import gto, scf

HOP = (-1.0, 1.0, 1.2, -0.35)      # ss-sigma, sp-sigma, pp-sigma, pp-pi
N_HOP = 2.0
SOFT, HARD = 1.45, 2.0


def two_sublattices(directions):
    d = np.array(directions, float)
    bonds = [(0, 1, v) for v in d] + [(1, 0, -v) for v in d]
    return len(d), 2, d[0] - d[1:], bonds


def one_sublattice(directions, lattice):
    d = np.array(directions, float)
    return len(d), 1, np.array(lattice, float), [(0, 0, v) for v in d]


def sheet(tilt_degrees=0.0):
    t = np.radians(tilt_degrees)
    angles = 2 * np.pi * np.arange(3) / 3
    return two_sublattices([(np.cos(t) * np.cos(a), np.cos(t) * np.sin(a),
                             np.sin(t)) for a in angles])


TETRA = np.array([(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]) / np.sqrt(3)
AXES = np.eye(3)
FCC = [v for v in itertools.product((-1, 0, 1), repeat=3)
       if np.dot(v, v) == 2]
FCC = np.array(FCC) / np.sqrt(2)
FCC_CELL = np.array([(0, 1, 1), (1, 0, 1), (1, 1, 0)]) / np.sqrt(2)
STRUCTURES = {
    "dimer": two_sublattices([(1, 0, 0)]),
    "chain": one_sublattice([AXES[0], -AXES[0]], AXES[:1]),
    "sheet": sheet(),
    "diamond": two_sublattices(TETRA),
    "simple cubic": one_sublattice(np.vstack([AXES, -AXES]), AXES),
    "fcc": one_sublattice(FCC, FCC_CELL),
}
MESH = {"dimer": (1, 1), "chain": (200, 300), "sheet": (24, 36),
        "diamond": (8, 12), "simple cubic": (14, 20), "fcc": (14, 20)}


def orbital_block(d, hop):
    ss, sp, pps, ppp = hop
    block = np.empty((4, 4))
    block[0, 0] = ss
    block[0, 1:] = sp * d
    block[1:, 0] = -sp * d
    block[1:, 1:] = pps * np.outer(d, d) + ppp * (np.eye(3) - np.outer(d, d))
    return block


def bloch_matrices(structure, nk, hop=HOP):
    _, atoms, cell, bonds = structure
    dim = len(cell)
    if dim == 0:
        k = np.zeros((1, 3))
    else:
        f = (np.arange(nk) + 0.5) / nk
        frac = np.array(list(itertools.product(f, repeat=dim)))
        k = 2 * np.pi * frac @ np.linalg.pinv(cell).T
    matrix = np.zeros((len(k), 4 * atoms, 4 * atoms), complex)
    for i, j, d in bonds:
        phase = np.exp(1j * k @ d)
        matrix[:, 4*i:4*i+4, 4*j:4*j+4] += (
            phase[:, None, None] * orbital_block(d, hop))
    return matrix


def band_gain(matrix, h=1.0, split=0.0):
    """Energy of free s2p2 atoms minus band energy, per atom."""
    atoms = matrix.shape[1] // 4
    onsite = np.diag(np.tile([-split, 0.0, 0.0, 0.0], atoms))
    levels = np.sort(np.linalg.eigvalsh(h * matrix + onsite).ravel())
    total_atoms = len(matrix) * atoms
    return -2 * split - 2 * levels[:2 * total_atoms].sum() / total_atoms


# Band gains, with checks of the matrices and of the meshes
gain, coord = {}, {}
worst_mesh = 0.0
ss, sp, pps, ppp = HOP
for name, structure in STRUCTURES.items():
    coarse, fine = MESH[name]
    m = bloch_matrices(structure, fine)
    gain[name], coord[name] = band_gain(m), structure[0]
    rough = band_gain(bloch_matrices(structure, coarse))
    worst_mesh = max(worst_mesh, abs(rough / gain[name] - 1))
    levels = np.linalg.eigvalsh(m)
    moment = (levels**2).sum() / (len(m) * structure[1])
    expected = structure[0] * (ss**2 + 2*sp**2 + pps**2 + 2*ppp**2)
    assert abs(moment - expected) < 1e-8 * expected
assert worst_mesh < 5e-3
turn = Rotation.from_euler("xyz", [0.4, 1.1, -0.7]).as_matrix()
turned = two_sublattices(TETRA @ turn.T)
assert abs(band_gain(bloch_matrices(turned, 12)) - gain["diamond"]) < 1e-8
b3, b4 = gain["sheet"], gain["diamond"]
assert b4 > b3


# Direct minimization over bond length, degenerate levels
def relaxed(name, lam, strength=None):
    """Minimum energy / V and bond length / diamond bond length."""
    if strength is None:
        strength = 2 * b4 / (4 * lam)
    def energy(log_r):
        hopping = np.exp(-N_HOP * log_r)
        repulsion = strength * np.exp(-N_HOP * lam * log_r)
        return coord[name] / 2 * repulsion - gain[name] * hopping
    best = minimize_scalar(energy, bounds=(-3, 3), method="bounded",
                           options={"xatol": 1e-10})
    return best.fun, np.exp(best.x)


def winner(lam):
    return min(STRUCTURES, key=lambda s: relaxed(s, lam)[0])


lam_c = np.log(4 / 3) / np.log(b4 / b3)
for strength in (None, 0.7, 3.0):
    found = brentq(lambda x: relaxed("sheet", x, strength)[0]
                   - relaxed("diamond", x, strength)[0], 1.25, 3.0)
    assert abs(found - lam_c) < 1e-5
scan = [1.2, 1.3, SOFT, 1.7, HARD, 3, 4, 6, 10, 20]
winning_z = [coord[winner(x)] for x in scan]
assert all(a <= b for a, b in zip(winning_z, winning_z[1:]))
assert winner(SOFT) == "sheet" and winner(HARD) == "diamond"
for lam in (SOFT, HARD):
    h_ratio = (4 / 3 * b3 / b4)**(1 / (lam - 1))
    assert abs(relaxed("sheet", lam)[1] - h_ratio**(-1 / N_HOP)) < 1e-6

# Successive winners obtained from the crossing formula
transitions = []
current = max(STRUCTURES, key=lambda s: gain[s] / coord[s])
first_winner = current
while True:
    options = [(np.log(coord[s] / coord[current])
                / np.log(gain[s] / gain[current]), s) for s in STRUCTURES
               if coord[s] > coord[current] and gain[s] > gain[current]]
    if not options:
        break
    value, following = min(options)
    assert winner(value * 0.998) == current
    assert winner(value * 1.002) == following
    transitions.append((current, following, value))
    current = following

# Effect of pi bonding on the crossing
pi_results = []
for pi_hop in (0.0, -0.25, -0.35, -0.45):
    hop = HOP[:3] + (pi_hop,)
    g3 = band_gain(bloch_matrices(STRUCTURES["sheet"], 36, hop))
    g4 = band_gain(bloch_matrices(STRUCTURES["diamond"], 12, hop))
    pi_results.append((pi_hop, np.log(4 / 3) / np.log(g4 / g3)))
assert pi_results[0][1] < pi_results[2][1]

# s-p splitting: one electron per orbital at zero splitting
sheet_matrix = bloch_matrices(STRUCTURES["sheet"], 18)
diamond_matrix = bloch_matrices(STRUCTURES["diamond"], 8)
s_electrons = []
for m in (sheet_matrix, diamond_matrix):
    slope = (band_gain(m, 1, 1e-3) - band_gain(m, 1, -1e-3)) / 2e-3
    s_electrons.append(2 + slope)
    assert abs(s_electrons[-1] - 1) < 1e-4

H_GRID = np.geomspace(0.5, 4.0, 22)


def gain_curve(matrix, split):
    return CubicSpline(H_GRID, [band_gain(matrix, h, split) for h in H_GRID])


def split_relaxed(curve, z, curve4, lam):
    """Energy, h and repulsion; diamond is held at h = 1 for every lam."""
    pair = 2 * curve4(1.0, 1) / (4 * lam)
    best = minimize_scalar(lambda h: z / 2 * pair * h**lam - curve(h),
                           bounds=(0.55, 3.9), method="bounded",
                           options={"xatol": 1e-10})
    assert 0.6 < best.x < 3.8
    return best.fun, best.x, z / 2 * pair * best.x**lam


def difference(curve3, curve4, lam):
    return (split_relaxed(curve3, 3, curve4, lam)[0]
            - split_relaxed(curve4, 4, curve4, lam)[0])


SCALES = {"C-like": (5.0, 0.154, 7.0, SOFT), "Si-like": (2.0, 0.235, 7.0, HARD)}
curves, buckling = {}, {}
for label, (V, r0, split_eV, lam) in SCALES.items():
    split = split_eV / V
    c4 = gain_curve(diamond_matrix, split)
    c3 = gain_curve(sheet_matrix, split)
    curves[label] = (c3, c4)
    assert abs(split_relaxed(c4, 4, c4, lam)[1] - 1) < 1e-4
    trials = []
    for tilt in (0, 6, 12, 18, 24):
        curve = gain_curve(bloch_matrices(sheet(tilt), 18), split)
        trials.append((split_relaxed(curve, 3, c4, lam)[0], tilt))
    buckling[label] = (min(trials)[1], V * (trials[0][0] - min(trials)[0]))

c3, c4 = curves["C-like"]
for lam in (SOFT, HARD):
    _, h3, rep3 = split_relaxed(c3, 3, c4, lam)
    _, _, rep4 = split_relaxed(c4, 4, c4, lam)
    formula = rep3 * np.log(h3) + (rep4 - rep3) / lam
    numeric = (difference(c3, c4, lam + 1e-3)
               - difference(c3, c4, lam - 1e-3)) / 2e-3
    assert abs(formula - numeric) < 1e-3 * max(1, abs(formula))
assert difference(c3, c4, HARD) > max(0, difference(c3, c4, SOFT))
low, high = difference(c3, c4, 1.3), difference(c3, c4, 2.0)
split_crossing = (brentq(lambda x: difference(c3, c4, x), 1.3, 2.0)
                  if low * high < 0 else np.nan)


# Molecular bond lengths: Hartree-Fock, 6-31G*, X-H distances and angles fixed
def bond_length(element, xh, guess, double):
    x = np.array([-0.04, -0.013, 0.013, 0.04])
    energies, density = [], None
    for shift in x:
        r = guess * (1 + shift)
        atoms = [(element, (0, 0, -r / 2)), (element, (0, 0, r / 2))]
        for side in (-1, 1):
            if double:
                for sign in (-1, 1):
                    atoms.append(("H", (sign * xh * np.sqrt(3) / 2, 0,
                                        side * (r / 2 + xh / 2))))
            else:
                for j in range(3):
                    a = 2 * np.pi * j / 3 + (np.pi / 3 if side > 0 else 0)
                    rho = xh * np.sqrt(8) / 3
                    atoms.append(("H", (rho * np.cos(a), rho * np.sin(a),
                                        side * (r / 2 + xh / 3))))
        mol = gto.M(atom=atoms, basis="6-31g*", unit="Angstrom", verbose=0)
        mf = scf.RHF(mol)
        mf.conv_tol = 1e-9
        energies.append(mf.kernel(dm0=density))
        assert mf.converged
        density = mf.make_rdm1()
    poly = np.poly1d(np.polyfit(x, np.array(energies) - energies[0], 3))
    roots = [q.real for q in poly.deriv().roots
             if abs(q.imag) < 1e-9 and poly.deriv(2)(q.real) > 0]
    assert len(roots) == 1 and abs(roots[0]) < 0.04
    return guess * (1 + roots[0]) / 10


molecules = {"C": (bond_length("C", 1.09, 1.53, False),
                   bond_length("C", 1.09, 1.32, True)),
             "Si": (bond_length("Si", 1.48, 2.35, False),
                    bond_length("Si", 1.48, 2.13, True))}
contraction = {e: np.log(r[0] / r[1]) for e, r in molecules.items()}
assert contraction["C"] > contraction["Si"] > 0
single = (abs(ss) + 2 * np.sqrt(3) * sp + 3 * pps) / 4
double = (abs(ss) + 2 * np.sqrt(2) * sp + 2 * pps) / 3 + abs(ppp)
estimate = {e: 1 + np.log(double / single) / (N_HOP * c)
            for e, c in contraction.items()}

print("hopping ratios ss, sp, pp-sigma, pp-pi:", *HOP)
print(f"hopping exponent n: {N_HOP:.0f}")
for name in STRUCTURES:
    print(f"{name}: z = {coord[name]}, b = {gain[name]:.3f} V")
print(f"largest relative change of b with mesh: {worst_mesh:.1e}")
print(f"sheet-diamond crossing lam_c: {lam_c:.3f}")
print(f"winner as lam tends to 1: {first_winner}")
for old, new, value in transitions:
    print(f"{old} -> {new} at lam = {value:.3f}")
for pi_hop, value in pi_results:
    print(f"lam_c with pp-pi = {pi_hop:.2f} V: {value:.3f}")
print("s electrons per atom, zero splitting (sheet, diamond): "
      f"{s_electrons[0]:.4f}, {s_electrons[1]:.4f}")
for label, (V, r0, split_eV, lam) in SCALES.items():
    e3, r3 = relaxed("sheet", lam)
    e4, _ = relaxed("diamond", lam)
    c3, c4 = curves[label]
    print(f"{label}: V = {V} eV, r4 = {r0} nm, split = {split_eV} eV, lam = {lam}")
    print(f"  equal levels: E3 = {V*e3:.3f} eV, E4 = {V*e4:.3f} eV")
    print(f"  equal levels: E3-E4 = {V*(e3-e4):.3f} eV, r3 = {r0*r3:.4f} nm")
    h3 = split_relaxed(c3, 3, c4, lam)[1]
    print(f"  with splitting: E3-E4 = {V*difference(c3, c4, lam):.3f} eV, "
          f"r3 = {r0*h3**(-1/N_HOP):.4f} nm")
    print(f"  best sheet tilt (6 deg grid) = {buckling[label][0]} deg, "
          f"gain = {buckling[label][1]:.3f} eV")
V = SCALES["C-like"][0]
e_hard = relaxed("sheet", HARD)[0] - relaxed("diamond", HARD)[0]
print(f"C-like, lam changed to {HARD} at fixed diamond bond length, equal levels: "
      f"E3-E4 = {V*e_hard:.3f} eV")
print("C-like, lam changed at fixed diamond bond length, with splitting: "
      f"E3-E4 = {V*difference(*curves['C-like'], HARD):.3f} eV")
print(f"C-like lam_c with splitting (nan: none in 1.3-2): {split_crossing:.3f}")
for element, (r_single, r_double) in molecules.items():
    print(f"{element}-{element} single, double (HF): "
          f"{r_single:.4f}, {r_double:.4f} nm")
    print(f"  ln(single/double) = {contraction[element]:.4f}, "
          f"rough lam = {estimate[element]:.2f}")
print("ratio of (lam-1), Si over C, for common n and bond strength ratio: "
      f"{contraction['C']/contraction['Si']:.2f}")
print(f"local bond strengths, single and double: {single:.3f}, {double:.3f} V")
print(f"thermal energy at 300 K: {constants.k*300/constants.e:.4f} eV")
print("done: every assertion held")
```

Output:

```
hopping ratios ss, sp, pp-sigma, pp-pi: -1.0 1.0 1.2 -0.35
hopping exponent n: 2
dimer: z = 1, b = 2.900 V
chain: z = 2, b = 5.094 V
sheet: z = 3, b = 6.836 V
diamond: z = 4, b = 8.225 V
simple cubic: z = 6, b = 9.182 V
fcc: z = 12, b = 11.212 V
largest relative change of b with mesh: 4.6e-04
sheet-diamond crossing lam_c: 1.556
winner as lam tends to 1: dimer
dimer -> chain at lam = 1.231
chain -> sheet at lam = 1.378
sheet -> diamond at lam = 1.556
diamond -> fcc at lam = 3.546
lam_c with pp-pi = 0.00 V: 1.110
lam_c with pp-pi = -0.25 V: 1.416
lam_c with pp-pi = -0.35 V: 1.556
lam_c with pp-pi = -0.45 V: 1.702
s electrons per atom, zero splitting (sheet, diamond): 1.0000, 1.0000
C-like: V = 5.0 eV, r4 = 0.154 nm, split = 7.0 eV, lam = 1.45
  equal levels: E3 = -13.329 eV, E4 = -12.762 eV
  equal levels: E3-E4 = -0.567 eV, r3 = 0.1374 nm
  with splitting: E3-E4 = -0.443 eV, r3 = 0.1367 nm
  best sheet tilt (6 deg grid) = 0 deg, gain = 0.000 eV
Si-like: V = 2.0 eV, r4 = 0.235 nm, split = 7.0 eV, lam = 2.0
  equal levels: E3 = -7.576 eV, E4 = -8.225 eV
  equal levels: E3-E4 = 0.649 eV, r3 = 0.2232 nm
  with splitting: E3-E4 = 0.864 eV, r3 = 0.2253 nm
  best sheet tilt (6 deg grid) = 18 deg, gain = 0.222 eV
C-like, lam changed to 2.0 at fixed diamond bond length, equal levels: E3-E4 = 1.622 eV
C-like, lam changed at fixed diamond bond length, with splitting: E3-E4 = 1.721 eV
C-like lam_c with splitting (nan: none in 1.3-2): 1.531
C-C single, double (HF): 0.1537, 0.1320 nm
  ln(single/double) = 0.1524, rough lam = 1.61
Si-Si single, double (HF): 0.2355, 0.2129 nm
  ln(single/double) = 0.1012, rough lam = 1.92
ratio of (lam-1), Si over C, for common n and bond strength ratio: 1.51
local bond strengths, single and double: 2.016, 2.426 V
thermal energy at 300 K: 0.0259 eV
done: every assertion held
```
